Spin Correlations in Decay Trees from Density and Decay Matrices

An electron and a positron annihilate into a heavy charged fermion F and its antiparticle F̄. Each then decays in two steps, F → F′γ and F′ → F″γ, and likewise on the other side. The virtual photon produces the pair in a correlated spin state, and each decay direction depends on the spin of its parent, so the directions on the two sides are correlated, although the particles decay independently once produced. How can such events be generated one decay at a time?

**Two designs that fail**

The simplest design draws each decay as if its parent were unpolarised. It gives the right rates, but every correlation that spin causes between the decay directions is lost.

The second design proposes whole events this way and accepts each with probability proportional to the full squared amplitude divided by the unpolarised density from which it was drawn. That is correct, but with a bound built decay by decay the acceptance generally falls exponentially with the number N of decays. Drawing independent events one decay at a time requires the correct probability of each decay given those already drawn, and so a compact record of their effect on the next spin.

**Cutting the amplitude**

Let an unstable particle of mass μ have a small width g. Momenta are in units of mc and energies in units of mc², where m is the mass of the lightest fermion in the decay chains. In the narrow-width limit its squared propagator becomes

1/[(p² − μ²)² + μ²g²] → (π/μg) δ(p² − μ²),

the factor being the area of the Lorentzian. Interference between different assignments of decay products to parents, including exchange of identical photons, is neglected, because the exchanged assignment is generally off resonance. On shell the propagator numerators are spin sums,

Σ u ū = p̸ + μ,  Σ v v̄ = p̸ − μ,

so the amplitude is a production amplitude M joined to decay amplitudes D by sums over spin labels. Both ends of a line must use the same spin states with the same phases. Here these are rest-frame states boosted directly (canonically) to the laboratory.

For one line, with all other final spins summed, define

ρ_rr′ = Σ M_r M*_r′ / Σ |M|²,  Γ_rr′(x) = Σ D_r(x) D*_r′(x),

where x denotes the decay kinematics. The decay weight is

c(x) = Σ ρ_rr′ Γ_rr′(x).

**What to do with particles that have not decayed**

The probability of one decay requires an integral over all later ones. Rotational invariance does this integral. Rotating the decay products by R changes Γ into UΓU†, where, with the indices as defined above, U is the complex conjugate of the matrix that represents R on the spin-J states of the parent. The average of Γ over full phase space therefore commutes with every U. The representation is irreducible, so by Schur's lemma

⟨Γ_rr′⟩ = w δ_rr′,  w = ⟨Tr Γ⟩/(2J+1).

An undecayed particle thus enters as a unit matrix. The same holds for a whole subtree: averaging its last decays gives unit matrices, which leaves the decay above with its daughter spins summed, and so on upwards.

This step generally fails if a cut restricts the phase space inside a decay: unless the cut is rotationally invariant in the parent's rest frame, the average need not be proportional to δ. Cuts are therefore best applied to finished events. In a small branching tree enumerated by the program, keeping one outcome inside its decay step gave a distribution at total variation distance 0.038 from the correct one.

**The scheme**

Draw the production kinematics from S = Σ|M|². Then treat the unstable particles in turn:

1. Form ρ for the particle by contracting the vertex that made it. Siblings already developed enter through their decay matrices, and undeveloped ones through δ. For a decay vertex, contract the parent index with the parent's ρ.
2. Draw x with density c(x)/w.
3. Develop each unstable daughter completely by the same procedure.
4. Contract the vertex with the daughters' decay matrices, normalise the result to unit trace, and return it as the particle's decay matrix.

For a vertex with daughters t and q, where t is finished and q is next, this means

ρ_qq′ ∝ Σ ρ_rr′ D_r;tq D*_r′;t′q′ Γ_tt′,
Γ_rr′ ∝ Σ D_r;tq D*_r′;t′q′ Γ_tt′ Γ_qq′.

The depth-first order is convenient: while a subtree is being developed nothing outside it changes, so the ρ passed into it stays valid. Another order is also correct if each ρ is formed afresh from all the decays drawn so far.

**Why the product is the full distribution**

Let T_k be the squared amplitude after k decays have been inserted, with the spins of all undecayed particles summed. Then T_0 = S and T_N = Σ|A|², the full result. Before decay k, contract everything except the spin indices of the particle about to decay, and call the result X_rr′. Then

T_(k−1) = Σ X_rr′ δ_rr′ = Tr X,
T_k = Σ X_rr′ Γ_rr′.

The scheme's ρ is X/Tr X. The matrices passed down and back contain all the factors in X, and their normalisations are positive numbers that cancel in this ratio. Hence c_k = T_k/T_(k−1), and the product telescopes:

S c₁c₂…c_N = Σ|A|².

Each draw is normalised, since ⟨c_k⟩/w_k = Σ ρ_rr′ δ_rr′ = 1. The generated density is therefore

(S/∫S) Π(c_k/w_k) = Σ|A|² / (∫S · Πw_k),

which is the normalised full distribution. Nothing here restricts the number of daughters. The program checks the product formula, with two decay products per vertex, for the fermion chains against Dirac traces that use no spin basis, and for an abstract branching tree by enumerating all outcomes. That tree contains a three-state parent and uses random decay matrices whose sum over outcomes is a unit matrix by construction, so it tests the bookkeeping but not the rotational average.

**Cost**

Both ρ and Γ are positive semidefinite and Tr ρ = 1, so c is at most the largest eigenvalue of Γ, hence c ≤ Tr Γ. Propose x from the unpolarised decay, with density Tr Γ/[(2J+1)w], and accept with probability c/Tr Γ. The mean acceptance is

⟨ Tr Γ/[(2J+1)w] · c/Tr Γ ⟩ = ⟨c⟩/[(2J+1)w] = 1/(2J+1).

A decay needs 2J+1 proposals on average, which is two for spin ½, whatever happened earlier. With bounded spins, bounded legs per vertex and bounded cost per unpolarised proposal, the expected total cost is linear in N. The production vertex is a fixed cost, though it grows exponentially with its own number of legs.

Whole-event rejection with the product bound Σ|A|² ≤ S ΠTr Γ_k needs 2^N proposals for spin ½. For 16 decays that is 65536 whole-event proposals, against 32 single-decay proposals expected and 32.17 measured here. Bounding each decay by the largest eigenvalue of Γ_k instead of its trace would lower the expected numbers to about 4700 and 27 for the decays used here, but the first would still grow exponentially with N. The measured means for 2, 4, 8 and 16 decays each lie about one to two standard errors above 2N, and about three when pooled. Because the mean acceptance derived above is exact, a chance fluctuation is the likely reason; a longer run would test this. For one fixed event, evaluating Σ|A|² by ordered contraction is also linear; the gain lies in sampling.

**A decay that analyses spin**

For F → F′γ take the dipole vertex ε̸k̸C with C = a + bγ5. Here p = p′ + k, k² = ε·k = 0 and ε² = −1, with ε real. Squaring p′ = p − k gives p·k = p′·k = Δ/2, where Δ = μ² − μ′². For a parent with spin vector s, each photon polarisation contributes

Tr[(p̸′+μ′) ε̸k̸ C (p̸+μ) ½(1+γ5s̸) C̄ k̸ε̸],  C̄ = a* − b*γ5.

The μ′ term vanishes, because cyclic order brings together k̸ε̸ε̸k̸ = ε²k² = 0. With p̸′, only odd terms between the vertices survive, namely p̸ and μγ5s̸. Let G = |a|² + |b|² and R = Re(ab*). Moving γ5 through a vector reverses its sign, so

C p̸ C̄ = p̸(a − bγ5)(a* − b*γ5) = p̸(G − 2Rγ5),
C γ5s̸ C̄ = γ5s̸(G − 2Rγ5) = Gγ5s̸ + 2Rs̸.

Terms with a leftover γ5 have zero trace with only two vectors. Using k̸v̸k̸ = 2(k·v)k̸, ε̸k̸ε̸ = k̸ and Tr p̸′k̸ = 4p′·k, each polarisation gives

4(p′·k)[G k·p + 2Rμ k·s].

Let n be the direction of F′ in the F rest frame. The photon moves along −n, so k·p = μ|k| and k·s = +|k| n·ŝ. Summing two polarisations,

rate = w(1 + α n·ŝ),  w = 2GΔ²,  α = 2R/G.

For F̄, with momentum q → q′ + k, the vertex is ε̸k̸C̄ and the spin projector is (q̸−μ)½(1+γ5s̸). Now C̄q̸′C = q̸′(G + 2Rγ5), and between the outer factors this becomes 2(k·q′)k̸(G + 2Rγ5). The trace with the projector is

2G q·k − 4Rμ s·k = 2G q·k [1 − αμ s·k/(q·k)],

so w is the same and α changes sign.

Next, the daughter's polarisation. Along n, a parent spin component +½ can become only F′ spin −½ plus a photon carrying +1, since the alternatives ±1 ± ½ must add to ½. A parent component −½ likewise gives F′ spin +½. With parent polarisation P and P_n = n·P, these two channels have weights (1+α)(1+P_n) and (1−α)(1−P_n). Hence

P′_n = [(1−α)(1−P_n) − (1+α)(1+P_n)] / [(1−α)(1−P_n) + (1+α)(1+P_n)]
  = −(α + P_n)/(1 + αP_n).

The two channels have different photon helicities, so after the photon sum there is no transverse polarisation.

Let α′ be the asymmetry of the second decay and z the cosine between n and the F″ direction, the latter taken in the F′ frame reached by a boost from the F frame. The weight of the two-step chain is

(1 + αP_n)(1 + α′zP′_n) = 1 − αα′z + P_n(α − α′z).

The returned decay matrix is therefore described by the vector

h = n(α − α′z)/(1 − αα′z),

the chain weight being proportional to 1 + h·P. For α = 0 the first direction alone says nothing about the spin of F, but n together with z does.

**The pair produced by one photon**

The photon exchange gives a common factor proportional to e² at fixed beam energy E; this factor and all powers of ħ cancel in normalised densities. With electron and positron momenta k₁ and k₂ and massless beams, the two traces are

Tr[k̸₂γ^κk̸₁γ^λ] = 4[k₂^κk₁^λ + k₂^λk₁^κ − g^κλ k₁·k₂],
Tr[(p̸+μ)γ_κ(q̸−μ)γ_λ] = 4[p_κq_λ + p_λq_κ − g_κλ(p·q + μ²)].

In their product the terms (k₁·k₂)(p·q) cancel (−2 − 2 + 4), and those in μ² k₁·k₂ leave −2 + 4 = 2:

S = 32[(k₂·p)(k₁·q) + (k₂·q)(k₁·p) + μ² k₁·k₂].

Let θ be the angle between F and the electron, β the speed of F divided by c, and γ_F = E/μ. Then k₁·p = k₂·q = E²(1 − β cos θ), k₂·p = k₁·q = E²(1 + β cos θ) and k₁·k₂ = 2E², so

S = 64E⁴[1 + β² cos²θ + 1/γ_F²] = 64E⁴[1 + cos²θ + sin²θ/γ_F²].

For the spins, insert the boosted spinors with rest spinors χ and η, using the three-momenta **q** = −**p**:

ū γ_i v = χ†[(E+μ)σ_i − (σ·**p**)σ_i(σ·**p**)/(E+μ)]η
  = χ†[2Eσ_i − 2p_i σ·**p**/(E+μ)]η,

where (σ·**p**)σ_i(σ·**p**) = 2p_i σ·**p** − **p**²σ_i and **p**² = (E+μ)(E−μ). (Here γ_i denotes the spatial matrix γ^i.) Current conservation removes the time component in this frame. The amplitude thus has the form χ†(V·σ)η. An antiparticle with spinor χ̄ has η = iσ₂χ̄*, and the matrices σ_i iσ₂ are symmetric, so the pair is a spin triplet. Then 2 = (3 + 3 + 2σ·σ̄)/4 gives σ·σ̄ = 1. With C_ij = ⟨σ_iσ̄_j⟩ (not the vertex factor C above),

Tr C = 1 at every angle and energy in this one-photon model.

Neither particle is polarised alone: that polarisation is proportional to iV×V* summed over beam spins, and the beam trace is real and symmetric. Once F has returned h, the antiparticle therefore receives

P̄_j = Σ h_i C_ij.

**Correlations the generator must reproduce**

Let bars mark the antiparticle side, where α and α′ change sign. After averaging over spins the joint weight relative to isotropy is

W = (1 − αα′z)(1 − αα′z̄) − (α − α′z)(α − α′z̄) Σ n_i C_ij n̄_j.

For isotropic directions ⟨n_i n_j⟩ = δ_ij/3, ⟨z⟩ = 0 and ⟨z²⟩ = 1/3. Thus ⟨(n·n̄) Σ n_iC_ijn̄_j⟩ = Tr C/9 = 1/9. The average of α − α′z is α, and that of z(α − α′z) is −α′/3. Therefore

⟨n·n̄⟩ = −α²/9,
⟨z⟩ = −αα′/3,
⟨(n·n̄) z z̄⟩ = −(α′/3)²/9 = −α′²/81.

The last one survives at α = 0: information from a second-generation decay crosses to the other side of the event.

**One event, then many**

Take E = 5 and masses 3, 2, 1, with (a, b) = (1, 1/3) and (1, 1/2). Then α = (2/3)/(10/9) = 0.6 and α′ = 1/(5/4) = 0.8.

In the event followed by the program, F is unpolarised and its decay has relative density 1. The second decay has z = −0.798, so its density is 1 + 0.48 × 0.798 = 1.383. The returned vector has length

(0.6 + 0.8 × 0.798)/1.383 = 0.895.

Contracted with C, it gives F̄ the polarisation (0.045, −0.045, 0.051). Its component along the drawn F̄′ direction is −0.0492, so that decay has density 1 + 0.6 × 0.0492 = 1.0295. The transfer formula with −α gives F̄′ the polarisation (0.6 + 0.0492)/1.0295 = 0.631 along its flight direction in the F̄ frame. In the canonical axes of F̄′, the scalar product of polarisation and drawn direction is −0.585, giving density 1 + 0.8 × 0.585 = 1.468. The product is

1 × 1.383 × 1.0295 × 1.468 ≈ 2.09,

so this configuration is about twice as probable as under isotropic decays. The printed polarisation of F′ is not antiparallel to the printed n, because two successive boosts differ from one direct boost by a rotation of axes.

The sample averages are as follows. The control run replaces the matrix returned by F with a unit matrix.

⟨n·n̄⟩: formula −0.0400; scheme −0.0398 ± 0.0029; control −0.0007 ± 0.0041.
⟨z⟩: formula −0.160; scheme −0.159 ± 0.003; control −0.158 ± 0.004.
⟨(n·n̄) z z̄⟩: formula −0.0079; scheme −0.0075 ± 0.0010; control −0.0025 ± 0.0014.

The control keeps the correlation within a chain, which travels downward in ρ. Its two cross-correlations are compatible with their expected value of zero, the last at 1.8 standard errors. Carrying spin information from one side of the event to the other is the task of the returned decay matrix.

Table of computed values

```
fermion masses (m): 3.0 2.0 1.0
beam energy (m c^2): 5.0; F Lorentz factor: 1.66667
step 1: a=1.0000 b=0.3333 alpha=0.6000
step 2: a=1.0000 b=0.5000 alpha=0.8000
production angle for exact averages (deg): 60.0
spin correlation C, row x: 0.35526 -0.00000 0.15953
spin correlation C, row y: -0.00000 -0.31579 -0.00000
spin correlation C, row z: 0.15953 -0.00000 0.96053
trace of C: 1.000000
mean full square / (S times rate constants): 1.000000000
one event (vectors in canonical rest frames, dimensionless):
  cos(production angle): 0.88902
  direction n of F': -0.66666 0.74172 0.07354
  polarisation of F': 0.42713 -0.39437 -0.14845
  direction of F'' in F' rest frame: 0.52535 -0.77605 0.34892
  helicity cosine c of F'': -0.79774
  vector h of returned decay matrix: -0.59690 0.66410 0.06585
  polarisation passed to Fbar: 0.04549 -0.04498 0.05069
  direction of Fbar': 0.07524 0.98330 -0.16573
  polarisation of Fbar': 0.07935 0.59300 -0.19923
  direction of Fbar'' in Fbar' rest frame: 0.25372 -0.91506 0.31350
  four conditional densities (isotropic = 1): 1.00000 1.38292 1.02952 1.46797
  their product: 2.09001
  full trace / algorithm density: 1.0000000000
largest deviation of that ratio from 1, 200 events: 5.0e-15
events: 40000 with returned decay matrix, 20000 without
<n.nbar>: formula -0.04000, exact rule -0.04000
  sampled -0.03977 +- 0.00286; no return -0.00066 +- 0.00408
<c>: formula -0.16000, exact rule -0.16000
  sampled -0.15900 +- 0.00278; no return -0.15810 +- 0.00391
<n.nbar c cbar>: formula -0.00790, exact rule -0.00790
  sampled -0.00751 +- 0.00096; no return -0.00249 +- 0.00135
decays, proposals per event, whole-event rejection, ratio error:
   2  4.060  4  2.2e-15
   4  8.069  16  4.7e-15
   8  16.062  256  8.2e-15
  16  32.174  65536  1.9e-14
branching tree: 24 outcomes, total probability 1.0000000000
branching tree: largest probability error 1.4e-16
cut inside a decay: total variation distance 0.0381
```
